# Periodic Gaussian density fitting with multipole-compensating Gaussians: test program

```python
# Periodic Gaussian density fitting with compensating charges (atomic units).
# Definitions (K = G+q, q = k'-k, K=0 omitted, Om = cell volume, ~ = Fourier transform):
#   J_PQ = 4pi/Om sum_K chi~_P* chi~_Q/K^2,  V_P,mn = 4pi/Om sum_K chi~_P* rho~_mn/K^2
#   rho_mn = conj(phi_m^k) phi_n^k', chi_P = normalised Gaussian (l,m,alpha).
# xi_P = (eta/alpha)^((2l+3)/4) * normalised Gaussian (l,m,eta) if alpha>eta, else chi_P.
# Result under test, D = chi - xi, q_P = (2pi/alpha)^(3/4) if l=0, else 0,
# ubar = pi*q_P*(1/eta-1/alpha) if l=0 and alpha>eta, else 0:
#   V = sum_{T',T} e^{-iqT'} e^{ik'T} (D^T'|phi_m phi_n^T) - delta_q0 ubar S/Om + (xi|rho)_K
#   J = sum_T e^{iqT} (D_P|D_Q^T) + (xi|chi)_K + (chi|xi)_K - (xi|xi)_K
# Reference: plain K sums with rho~ from an FFT of Bloch orbitals on a grid.
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc
from scipy.constants import physical_constants
from pyscf import gto
from pyscf.gto.ft_ao import ft_ao
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
a = 4.0; Om = a**3; b0 = 2*pi/a
centres = np.array([[0., 0., 0.], [1.2, 0.8, 0.6]]); dB = np.linalg.norm(centres[1])
etas = (1.0, 2.0); eps = 1e-11; L = np.log(1/eps); amin = 0.6
orb_basis = {'H1': [[0, [0.6, 1.]], [0, [2.0, 1.]]], 'H2': [[0, [0.8, 1.]]]}
shells = [[0, [x, 1.]] for x in (.8, 1.6, 3.2, 6.4)] + [[1, [x, 1.]] for x in (.8, 1.6, 3.2)] \
    + [[2, [x, 1.]] for x in (1.6, 3.2)]
both = lambda s: {'H1': s, 'H2': s}
Rpair = np.sqrt(2*L/amin) + dB
Ts = a*np.array(sorted((n for n in itertools.product(range(-4, 5), repeat=3)
                        if a*np.linalg.norm(n) <= Rpair), key=lambda n: np.dot(n, n)), float)
nT = len(Ts); Tn = np.linalg.norm(Ts, axis=1)

def build(basis, cells, cen=centres):
    atoms = [['H%d' % (i+1), tuple(c+T)] for T in cells for i, c in enumerate(cen)]
    return gto.M(atom=atoms, basis=basis, unit='Bohr', spin=len(atoms) % 2, verbose=0)
def info(mol):
    loc = mol.ao_loc_nr()
    return [(mol.bas_atom(s), mol.bas_angular(s), m, float(mol.bas_exp(s)[0]))
            for s in range(mol.nbas) for m in range(loc[s+1]-loc[s])]
def two(home, sup, name='int2c2e'):
    return gto.intor_cross(name, home, sup).reshape(home.nao, -1, home.nao if name != 'x' and sup.nao % home.nao == 0 and False else sup.nao//(sup.natm//home.natm))
orb0, orbS = build(orb_basis, Ts[:1]), build(orb_basis, Ts)
chi0, chiS = build(both(shells), Ts[:1]), build(both(shells), Ts)
def three(auxS):
    m = gto.conc_mol(orbS, auxS); n = orbS.nbas
    return m.intor('int3c2e', shls_slice=(0, orb0.nbas, 0, n, n, m.nbas)).reshape(no, nT, no, nT, -1)
ai = info(chi0); oi = info(orb0); no = len(oi); na = len(ai)
lP = np.array([x[1] for x in ai]); alP = np.array([x[3] for x in ai]); atP = np.array([x[0] for x in ai])
qP = np.where(lP == 0, (2*pi/alP)**0.75, 0.)
assert np.allclose(ft_ao(chi0, np.zeros((1, 3)))[0], qP, atol=1e-12)
pick = lambda at, l, al: np.where((atP == at) & (lP == l) & (abs(alP-al) < 1e-9))[0]
print('a = %.1f bohr, Omega = %.1f bohr^3, |B| = %.4f bohr, 2pi/a = %.4f 1/bohr' % (a, Om, dB, b0))
print('n_orb = %d, n_aux = %d, eps = %.0e, pair range = %.2f bohr, cells = %d' % (no, na, eps, Rpair, nT))

# moment matching and mean potential by quadrature
def moment(l, x):
    nrm = quad(lambda r: r**(2*l+2)*np.exp(-2*x*r*r), 0, 12, epsabs=1e-14)[0]
    return quad(lambda r: r**(2*l+2)*np.exp(-x*r*r), 0, 12, epsabs=1e-14)[0]/np.sqrt(nrm)
for l in range(3):
    assert abs(moment(l, 3.2)/moment(l, 1.0) - (1/3.2)**((2*l+3)/4)) < 1e-9
uq = quad(lambda r: 4*pi*r*(erf(np.sqrt(6.4)*r)-erf(r)), 0, 12, epsabs=1e-13)[0]
assert abs(uq - pi*(1-1/6.4)) < 1e-9
print('c (alpha=3.2, eta=1), l=0,1,2: %.6f %.6f %.6f' % tuple((1/3.2)**((2*l+3)/4) for l in range(3)))

I3chi = three(chiS); I2cc = two(chi0, chiS); S_T = two(orb0, orbS, 'int1e_ovlp')
comp = {}
for eta in etas:
    xb = both([[l, [eta, 1.]] for l in range(3)])
    xi0, xiS = build(xb, Ts[:1]), build(xb, Ts)
    st = (alP > eta).astype(float)
    C = np.array([[(eta/p[3])**((2*p[1]+3)/4) if p[:3] == x[:3] and p[3] > eta else 0.
                   for x in info(xi0)] for p in ai])
    D3 = I3chi*st - three(xiS) @ C.T
    Dchi = st[:, None, None]*I2cc - np.einsum('px,xtq->ptq', C, two(xi0, chiS))
    Dxi = st[:, None, None]*two(chi0, xiS) - np.einsum('px,xty->pty', C, two(xi0, xiS))
    comp[eta] = dict(xi0=xi0, st=st, C=C, D3=D3, Dchi=Dchi, DD=Dchi*st - Dxi @ C.T,
                     ubar=st*pi*qP*(1/eta-1/alP), Gc=np.sqrt(4*eta*L), Rc=np.sqrt(L*(1/amin+1/eta))+dB)
    print('eta = %.1f 1/bohr^2: G_c = %.2f 1/bohr, R_c = %.2f bohr' % (eta, comp[eta]['Gc'], comp[eta]['Rc']))

# range of bare and compensated functions against an s probe of exponent 1.2
def probe(R):
    g = gto.M(atom=[['H', (0, 0, R)]], basis={'H': [[0, [1.2, 1.]]]}, unit='Bohr', spin=1, verbose=0)
    vb = gto.intor_cross('int2c2e', chi0, g)[:, 0]; c = comp[1.0]
    return vb, c['st']*vb - c['C'] @ gto.intor_cross('int2c2e', c['xi0'], g)[:, 0]
th = lambda x: np.sqrt(x*1.2/(x+1.2))
s32 = pick(0, 0, 3.2)[0]
assert abs(probe(3.)[1][s32] - qP[s32]*(2*pi/1.2)**.75*(erfc(th(1.)*3)-erfc(th(3.2)*3))/3) < 1e-12
(b8, d8), (b16, _) = probe(8.), probe(16.)
for l in range(3):
    i = pick(0, l, 3.2); n8 = np.linalg.norm(b8[i]); ratio = n8/np.linalg.norm(b16[i])
    assert abs(ratio - 2**(l+1)) < 1e-7 and np.linalg.norm(d8[i]) < 1e-10 and n8 > 1e-4
    print('l=%d alpha=3.2 R=8 bohr: bare %.3e, ratio R=8/16 %.4f, compensated %.0e a.u.' % (l, n8, ratio, np.linalg.norm(d8[i])))

N = 32; x1 = a*np.fft.fftfreq(N)
grid = np.stack(np.meshgrid(x1, x1, x1, indexing='ij'), -1).reshape(-1, 3)
nrm = [(2*o[3]/pi)**.75 for o in oi]
img = [nrm[m]*np.array([np.exp(-o[3]*((grid-centres[o[0]]-T)**2).sum(1)) for T in Ts]).T for m, o in enumerate(oi)]
nall = np.array(list(itertools.product(range(-15, 16), repeat=3))); Gref = 21.0
def pair_ft(K, kp):
    out = np.zeros((len(K), no, no), complex); K2 = (K**2).sum(1)
    for m, n in itertools.product(range(no), repeat=2):
        am, an = oi[m][3], oi[n][3]; p = am+an; A = centres[oi[m][0]]; B = centres[oi[n][0]]+Ts
        pre = nrm[m]*nrm[n]*(pi/p)**1.5*np.exp(-am*an/p*((A-B)**2).sum(1)+1j*(Ts @ kp))
        out[:, m, n] = np.exp(-K2/(4*p))*(np.exp(-1j*(K @ ((am*A+an*B)/p).T)) @ pre)
    return out
def solve(J, V):
    e, U = np.linalg.eigh(J); k = e > 1e-10
    return U[:, k] @ ((U[:, k].conj().T @ V)/e[k][:, None])
k1, k2 = b0*np.array([.25, 0, .125]), b0*np.array([0, .5, .25])
print('k1 = (0.25,0,0.125) 2pi/a, k2 = (0,0.5,0.25) 2pi/a; reference cutoff %.0f 1/bohr' % Gref)
P0 = pick(0, 0, 6.4)[0]
m0 = [i for i, o in enumerate(oi) if abs(o[3]-.6) < 1e-9][0]; n0 = [i for i, o in enumerate(oi) if o[0] == 1][0]
for name, k, kp in (('Gamma', 0*k1, 0*k1), ('k1,k1', k1, k1), ('k1,k2', k1, k2)):
    q = kp-k; q0 = float(np.linalg.norm(q) < 1e-12)
    K = b0*nall+q; Kn = np.linalg.norm(K, axis=1); sel = (Kn <= Gref) & (Kn > 1e-9)
    K = np.ascontiguousarray(K[sel]); Kn = Kn[sel]; idx = tuple((nall[sel] % N).T); w = 4*pi/Om/Kn**2
    bk = [f @ np.exp(1j*(Ts @ k)) for f in img]; bkp = [f @ np.exp(1j*(Ts @ kp)) for f in img]
    rho = np.array([[np.fft.fftn((bk[m].conj()*bkp[n]*np.exp(-1j*(grid @ q))).reshape(N, N, N))[idx]
                     for n in range(no)] for m in range(no)]).reshape(no*no, -1).T*Om/N**3
    cf = ft_ao(chi0, K)
    dot = lambda A, B, s=slice(None): (A.conj()*w[s][:, None]).T @ B
    Jref, Vref, W = dot(cf, cf), dot(cf, rho), dot(rho, rho)
    S = np.einsum('mtn,t->mn', S_T, np.exp(1j*(Ts @ kp))).ravel()
    assert np.abs(pair_ft(np.zeros((1, 3)), kp).ravel()-S).max() < 1e-12
    fits = []
    for eta in etas:
        c = comp[eta]; s = Kn <= c['Gc']; Ks = np.ascontiguousarray(K[s])
        ra = pair_ft(Ks, kp).reshape(-1, no*no)
        assert np.abs(ra-rho[s]).max() < 1e-10
        sm = ft_ao(c['xi0'], Ks) @ c['C'].T + cf[s]*(1-c['st'])
        X = np.einsum('mtnsp,t->spmn', c['D3'], np.exp(1j*(Ts @ kp)), optimize=True).reshape(nT, na, -1)
        X = X*np.exp(-1j*(Ts @ q))[:, None, None]
        Vr = X.sum(0); V0 = -q0*np.outer(c['ubar'], S)/Om; Vg = dot(sm, ra, s); V = Vr+V0+Vg
        ph = np.exp(1j*(Ts @ q))
        J = np.einsum('ptq,t->pq', c['DD'], ph)+dot(sm, cf[s], s)+dot(cf[s], sm, s)-dot(sm, sm, s)
        J1 = np.einsum('ptq,t->pq', c['Dchi'], ph)-q0*np.outer(c['ubar'], qP)/Om+dot(sm, cf[s], s)
        eV, eJ, eJ1 = np.abs(V-Vref).max(), np.abs(J-Jref).max(), np.abs(J1-Jref).max()
        assert eV < 1e-9 and eJ < 1e-9 and eJ1 < 1e-9
        assert np.abs(X[Tn <= c['Rc']].sum(0)+V0+Vg-Vref).max() < 1e-8
        wrong = np.abs(Vr+Vg-(1-q0)*np.outer(c['ubar'], S)/Om-Vref).max()
        assert wrong > 1e-3
        Wf = V.conj().T @ solve(J, V); fits.append(Wf)
        assert np.linalg.eigvalsh(W-Wf).min() > -1e-7
        print('%s eta=%.0f: nK %d/%d, max err V %.0e J %.0e, wrong K=0 rule %.4f a.u.' % (name, eta, s.sum(), len(K), eV, eJ, wrong))
        if name == 'Gamma':
            j = m0*no+n0
            print('  P=s(6.4,A), mn=(0.6 A,0.8 B): q_P %.6f, ubar %.6f, S %.6f a.u.' % (qP[P0], c['ubar'][P0], S[j].real))
            print('  V real %.8f, K=0 %.8f, recip %.8f a.u.' % (Vr[P0, j].real, V0[P0, j].real, Vg[P0, j].real))
            print('  V total %.8f, reference %.8f a.u.' % (V[P0, j].real, Vref[P0, j].real))
            print('  err V, images of D within 0,4,6,8 bohr: ' + ' '.join('%.0e' % np.abs(X[Tn <= R+1e-9].sum(0)+V0+Vg-Vref).max() for R in (0, 4, 6, 8)))
            if eta == 1.0:
                gam = dict(J=J.real, V=V.real, S=S.real, W=W.real, Jref=Jref.real, cf=cf, rho=rho, w=w, Kn=Kn, K=K)
    assert np.abs(fits[0]-fits[1]).max() < 1e-7
    print('%s: max fit error %.3e Eh, eta dependence %.0e Eh, min eig J %.2e a.u.' % (name, np.abs(W-fits[0]).max(), np.abs(fits[0]-fits[1]).max(), np.linalg.eigvalsh(Jref).min()))

# reciprocal cutoff for 1e-8 in J_PP of the steepest s function: measured against erfc estimate
tail = lambda b, G: qP[P0]**2/np.sqrt(pi*b)*erfc(np.sqrt(b)*G)
Kn, w, cP = gam['Kn'], gam['w'], gam['cf'][:, P0]; counts = []
for eta in (None,)+etas:
    if eta is None:
        terms = w*abs(cP)**2; est = lambda G: tail(1/(2*6.4), G)
    else:
        xP = ft_ao(comp[eta]['xi0'], gam['K']) @ comp[eta]['C'][P0]
        terms = w*(2*(xP.conj()*cP).real-abs(xP)**2)
        est = lambda G: 2*tail(1/(4*eta)+1/(4*6.4), G)-tail(1/(2*eta), G)
    Gm = next(g for g in np.unique(Kn.round(8)) if terms[Kn > g+1e-6].sum() < 1e-8)
    Ge = brentq(lambda G: est(G)-1e-8, 1, 30); counts.append(int((Kn <= Gm+1e-6).sum()))
    assert abs(Gm-Ge) < b0/2   # discreteness of reciprocal shells
    print('J_PP to 1e-8, eta=%s: cutoff %.2f (estimate %.2f) 1/bohr, nG %d' % (eta, Gm, Ge, counts[-1]))
assert counts[1] < counts[2] < counts[0]

# a neutral bare p function: shape-dependent lattice sum
al = 1.6; d2 = 4*al*(2*al/pi)**1.5*(pi/al)**3/(4*al*al); ip = pick(0, 1, al); Jpp = gam['Jref'][np.ix_(ip, ip)]
plate = a*np.array(list(itertools.product(range(-6, 7), range(-6, 7), range(-2, 3))), float)
pm = lambda x, cells: build({'H1': [[1, [x, 1.]]]}, cells, centres[:1])
lat = lambda x, y, cells: two(pm(x, Ts[:1]), pm(y, cells)).sum(1)
cp = (1/al)**1.25
DDp = lambda cells: lat(al, al, cells)-cp*lat(al, 1., cells)-cp*lat(1., al, cells)+cp*cp*lat(1., 1., cells)
ex_s, ex_p = lat(al, al, Ts)-Jpp, lat(al, al, plate)-Jpp
assert np.abs(ex_s-4*pi*d2/(3*Om)*np.eye(3)).max() < 1e-9
assert abs(np.trace(ex_p)-4*pi*d2/Om) < 1e-9 and ex_p[2, 2]-ex_s[2, 2] > 0.1
assert np.abs(DDp(Ts)-DDp(plate)).max() < 1e-10
print('p(1.6): d^2 %.6f, J_zz %.6f, 4pi d^2/(3 Om) %.6f a.u.' % (d2, Jpp[2, 2], 4*pi*d2/(3*Om)))
print('bare zz excess: sphere %.6f, 13x13x5 plate %.6f (trace %.6f) a.u.' % (ex_s[2, 2], ex_p[2, 2], np.trace(ex_p)))
print('compensated (D|D)_zz: sphere %.8f, plate %.8f a.u.' % (DDp(Ts)[2, 2], DDp(plate)[2, 2]))

# Hartree energy per cell of two electrons in the normalised Gamma orbital phi1+phi2+phi3
dm = np.full(no*no, 2/gam['S'].sum()); E = .5*dm @ gam['W'] @ dm; v = gam['V'] @ dm
print('sum S = %.6f, density matrix element = %.6f, electrons = %.6f' % (gam['S'].sum(), dm[0], dm @ gam['S']))
print('E_H exact = %.8f Eh = %.5f eV' % (E, E*EV))
prev = -np.inf
for lmax in range(3):
    i = np.where(lP <= lmax)[0]; cfit = solve(gam['J'][np.ix_(i, i)], v[i, None])[:, 0]
    Ef = .5*cfit @ v[i]; res = .5*(w*abs(gam['rho'] @ dm-gam['cf'][:, i] @ cfit)**2).sum()
    assert prev < Ef < E and abs(E-Ef-res) < 1e-7
    prev = Ef; charge = cfit @ qP[i]
    print('lmax=%d n=%d: E_fit %.8f Eh, error %.3e, residual %.3e Eh, charge %.5f e' % (lmax, len(i), Ef, E-Ef, res, charge))
assert abs(charge-2) > 1e-6
print('E_fit (spd) = %.5f eV, error = %.3e eV' % (Ef*EV, (E-Ef)*EV))
print('PASS')
```

Printed output:

```
a = 4.0 bohr, Omega = 64.0 bohr^3, |B| = 1.5620 bohr, 2pi/a = 1.5708 1/bohr
n_orb = 3, n_aux = 46, eps = 1e-11, pair range = 10.75 bohr, cells = 81
c (alpha=3.2, eta=1), l=0,1,2: 0.417963 0.233648 0.130613
eta = 1.0 1/bohr^2: G_c = 10.07 1/bohr, R_c = 9.78 bohr
eta = 2.0 1/bohr^2: G_c = 14.23 1/bohr, R_c = 8.97 bohr
l=0 alpha=3.2 R=8 bohr: bare 7.177e-01, ratio R=8/16 2.0000, compensated 1e-16 a.u.
l=1 alpha=3.2 R=8 bohr: bare 5.015e-02, ratio R=8/16 4.0000, compensated 1e-17 a.u.
l=2 alpha=3.2 R=8 bohr: bare 6.070e-03, ratio R=8/16 8.0000, compensated 9e-16 a.u.
k1 = (0.25,0,0.125) 2pi/a, k2 = (0,0.5,0.25) 2pi/a; reference cutoff 21 1/bohr
Gamma eta=1: nK 1140/9938, max err V 3e-13 J 1e-12, wrong K=0 rule 0.0588 a.u.
  P=s(6.4,A), mn=(0.6 A,0.8 B): q_P 0.986279, ubar 2.614349, S 0.502971 a.u.
  V real 0.07717229, K=0 -0.02054596, recip 0.06210365 a.u.
  V total 0.11872998, reference 0.11872998 a.u.
  err V, images of D within 0,4,6,8 bohr: 8e-03 1e-04 8e-07 1e-10
Gamma eta=2: nK 3118/9938, max err V 1e-13 J 1e-13, wrong K=0 rule 0.0175 a.u.
  P=s(6.4,A), mn=(0.6 A,0.8 B): q_P 0.986279, ubar 1.065105, S 0.502971 a.u.
  V real 0.03647185, K=0 -0.00837058, recip 0.09062870 a.u.
  V total 0.11872998, reference 0.11872998 a.u.
  err V, images of D within 0,4,6,8 bohr: 2e-03 2e-05 9e-08 3e-13
Gamma: max fit error 3.527e-05 Eh, eta dependence 2e-13 Eh, min eig J 8.68e-04 a.u.
k1,k1 eta=1: nK 1140/9938, max err V 3e-13 J 1e-12, wrong K=0 rule 0.0576 a.u.
k1,k1 eta=2: nK 3118/9938, max err V 1e-13 J 1e-13, wrong K=0 rule 0.0171 a.u.
k1,k1: max fit error 3.249e-05 Eh, eta dependence 2e-13 Eh, min eig J 8.68e-04 a.u.
k1,k2 eta=1: nK 1104/10020, max err V 1e-13 J 2e-13, wrong K=0 rule 0.0560 a.u.
k1,k2 eta=2: nK 3120/10020, max err V 1e-13 J 2e-13, wrong K=0 rule 0.0166 a.u.
k1,k2: max fit error 3.517e-05 Eh, eta dependence 9e-14 Eh, min eig J 1.11e-03 a.u.
J_PP to 1e-8, eta=None: cutoff 14.82 (estimate 14.78) 1/bohr, nG 3574
J_PP to 1e-8, eta=1.0: cutoff 7.70 (estimate 7.69) 1/bohr, nG 484
J_PP to 1e-8, eta=2.0: cutoff 10.18 (estimate 10.30) 1/bohr, nG 1188
p(1.6): d^2 4.863734, J_zz 2.299707, 4pi d^2/(3 Om) 0.318331 a.u.
bare zz excess: sphere 0.318331, 13x13x5 plate 0.642927 (trace 0.954992) a.u.
compensated (D|D)_zz: sphere 0.38057485, plate 0.38057485 a.u.
sum S = 6.058473, density matrix element = 0.330116, electrons = 2.000000
E_H exact = 0.63740753 Eh = 17.34474 eV
lmax=0 n=8: E_fit 0.63214612 Eh, error 5.261e-03, residual 5.261e-03 Eh, charge 2.18212 e
lmax=1 n=26: E_fit 0.63721759 Eh, error 1.899e-04, residual 1.899e-04 Eh, charge 2.07886 e
lmax=2 n=46: E_fit 0.63738965 Eh, error 1.788e-05, residual 1.788e-05 Eh, charge 2.05430 e
E_fit (spd) = 17.34426 eV, error = 4.865e-04 eV
PASS
```
